# Quantum capacitance of a two-dimensional inversion layer beneath a gate oxide: a numerical check

```python
"""
Result under test: a thin, fully degenerate two-dimensional electron layer has
    C_Q = gv e^2 m / (pi hbar^2),   1/C = 1/C_ox + 1/C_Q   (per unit area).
gv: valley degeneracy; m: in-plane mass (geometric mean for an ellipse);
C_ox: oxide capacitance; spin degeneracy 2 is included in C_Q.
A finite layer thickness adds a further series term, also tested here.
Internal units: eV, nm, V, electron masses; capacitances in uF/cm2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, j1

HB = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # eV nm2
COUL = const.e / const.epsilon_0 * 1e9                  # V nm
KB = const.k / const.e                                  # eV/K
UNIT = const.e * 1e18 * 100    # uF/cm2 for one electron per (V nm2)


def quantum_capacitance(valleys, mass):
    si = valleys * const.e**2 * mass * const.m_e / (np.pi * const.hbar**2)
    return 100 * si


def series(*caps):
    return 1 / sum(1 / c for c in caps)


def box_levels(mx, my, centres, side, emax):
    """Orbital energies in a periodic square box, valleys at given offsets."""
    half = int(np.sqrt(emax * max(mx, my) / HB) * side / (2 * np.pi)) + 3
    index = np.arange(-half, half + 1)
    found = []
    for cx, cy in centres:
        kx = 2 * np.pi * (index + cx) / side
        ky = 2 * np.pi * (index + cy) / side
        energy = HB * (kx[:, None]**2 / mx + ky[None, :]**2 / my)
        found.append(energy[energy < emax])
    return np.sort(np.concatenate(found))


# Example inputs: rough values for an InGaAs-like channel and HfO2-like oxide
mass, valleys, temp = 0.04, 1, 300.0
density = 0.02                 # electrons per nm2
t_ox, k_ox, k_s, width = 4.0, 20.0, 13.9, 8.0
alpha = 1.2                    # nonparabolicity, 1/eV
trap_density = 0.01            # per eV nm2
barrier_height, oxide_mass = 2.2, 0.2
gate_kinetic = 5.0             # eV, free-electron gate
breakdown = 4.0                # MV/cm, rough
kT = KB * temp

c_q = quantum_capacitance(valleys, mass)
dos = c_q / UNIT               # per eV nm2
c_ox = UNIT * k_ox / (COUL * t_ox)
c_ideal = series(c_ox, c_q)
fermi = density / dos
thermal_factor = 1 - np.exp(-fermi / kT)

# Density of states: direct count for two displaced elliptic valleys
side = 600.0
lev = box_levels(0.19, 0.92, [(0.31, 0.17), (-0.31, -0.17)], side, 0.10)
counted = 2 * np.sum(lev >= 0.05) / side**2 / 0.05
formula = quantum_capacitance(2, np.sqrt(0.19 * 0.92)) / UNIT
assert abs(counted / formula - 1) < 0.01   # finite-box count noise

# Finite temperature: explicit sum over k states
side = 300.0
lev = box_levels(mass, mass, [(0.0, 0.0)], side, 0.9)


def summed_density(mu):
    return 2 * np.sum(expit((mu - lev) / kT)) / side**2


for mu in (-0.03, 0.02, 0.12):
    slope = (summed_density(mu + 1e-4) - summed_density(mu - 1e-4)) / 2e-4
    n_mu = summed_density(mu)
    closed_n = dos * kT * np.log1p(np.exp(mu / kT))
    assert abs(n_mu / closed_n - 1) < 2e-5
    assert abs(slope / (dos * (1 - np.exp(-n_mu / (dos * kT)))) - 1) < 2e-5

# Series law at T = 0: minimise field + kinetic energy over electron number
side = 2000.0
lev = np.repeat(box_levels(mass, mass, [(0.3, 0.2)], side, 0.2), 2)
number = np.arange(1, len(lev) + 1, dtype=float)
stored = np.cumsum(lev) + COUL * t_ox / k_ox * number**2 / (2 * side**2)
best = [int(np.argmin(stored - v * number)) for v in (0.1, 0.2)]
c_min = UNIT * (number[best[1]] - number[best[0]]) / side**2 / 0.1
share_min = (lev[best[1]] - lev[best[0]]) / 0.1
assert abs(c_min / c_ideal - 1) < 0.01     # finite-box shell noise
assert abs(share_min / (c_ideal / c_q) - 1) < 0.01


def solve_stack(n, well, temperature):
    """Self-consistent well: gate voltage, Fermi level, upper-subband share."""
    points = 200
    h = well / (points + 1)
    hop = HB / (mass * h**2)
    thermal = KB * temperature
    potential = np.zeros(points + 2)
    for _ in range(200):
        energy, wave = eigh_tridiagonal(
            2 * hop + potential[1:-1], -hop * np.ones(points - 1),
            select='i', select_range=(0, 3))

        def filling(mu):
            return dos * thermal * np.logaddexp(0, (mu - energy) / thermal)

        mu = brentq(lambda x: filling(x).sum() - n, energy[0] - 40 * thermal,
                    energy[0] + n / dos + thermal, xtol=1e-13)
        filled = filling(mu)
        rho = np.zeros(points + 2)
        rho[1:-1] = (wave**2 @ filled) / h
        enclosed = cumulative_trapezoid(rho, dx=h, initial=0)
        new = COUL / k_s * cumulative_trapezoid(n - enclosed, dx=h, initial=0)
        change = np.max(np.abs(new - potential))
        potential = potential + 0.7 * (new - potential)
        if change < 1e-9:
            break
    else:
        raise RuntimeError("self-consistency not reached")
    return COUL * n * t_ox / k_ox + mu, mu, filled[1:].sum() / n


def stack_capacitance(n, well, temperature):
    up = solve_stack(1.01 * n, well, temperature)[0]
    down = solve_stack(0.99 * n, well, temperature)[0]
    return UNIT * 0.02 * n / (up - down)


# Thickness term and thin-layer limit against the self-consistent solution
depth_ratio = 1 / 3 + 5 / (8 * np.pi**2)
c_2nm = stack_capacitance(density, 2.0, 1.0)
c_1nm = stack_capacitance(density, 1.0, 1.0)
c_depth_2nm = UNIT * k_s / (COUL * depth_ratio * 2.0)
assert abs(c_2nm / series(c_ox, c_q, c_depth_2nm) - 1) < 2e-3
assert abs(1 / (2 / c_1nm - 1 / c_2nm) / c_ideal - 1) < 2e-3

depth = depth_ratio * width
c_depth = UNIT * k_s / (COUL * depth)
c_rigid = series(c_ox, c_q * thermal_factor, c_depth)
c_full = stack_capacitance(density, width, temp)
_, mu_full, upper_share = solve_stack(density, width, temp)
assert abs(c_full / c_rigid - 1) < 0.03    # rigid profile neglects reshaping

# Nonparabolic band in a hard-wall well
confinement = HB * np.pi**2 / (mass * width**2)


def nonparabolic_level(n):
    gamma = confinement + n / dos
    return (-1 + np.sqrt(1 + 4 * alpha * gamma)) / (2 * alpha)


step = 1e-5
rise = (nonparabolic_level(density + step)
        - nonparabolic_level(density - step)) / (2 * step)
np_factor = 1 / (dos * rise)
assert abs(np_factor / (1 + 2 * alpha * nonparabolic_level(density)) - 1) < 1e-5
c_q_np = c_q * np_factor
c_np_depth = series(c_ox, c_q_np, c_depth)

# Exchange in a strictly two-dimensional layer, from the pair hole
x = np.linspace(1e-6, 400, 400001)
hole = simpson((j1(x) / x)**2, x=x)
coul_s = COUL / (4 * np.pi * k_s)


def exchange_density(n):
    return -2 * np.pi * n**2 * hole * coul_s / np.sqrt(2 * np.pi * n)


d = 1e-4
curvature = (exchange_density(density + d) - 2 * exchange_density(density)
             + exchange_density(density - d)) / d**2
k_f = np.sqrt(2 * np.pi * density)
exchange_slope = -k_f * coul_s / (np.pi * density)
assert abs(curvature / exchange_slope - 1) < 1e-4
c_q_x = UNIT / (1 / dos + exchange_slope)

# Interface traps respond in parallel with the thin layer
c_trap = UNIT * trap_density
c_with_traps = series(c_ox, c_q + c_trap)

# Tunnelling through the oxide: slice-by-slice wave matching
drop = COUL * density * t_ox / k_ox
slices = 400
h = t_ox / slices
middle = (np.arange(slices) + 0.5) * h
kappa = np.sqrt(oxide_mass
                * (barrier_height - mu_full - drop * middle / t_ox) / HB)
k_gate = np.sqrt(gate_kinetic / HB)
k_well = np.pi / width
psi, flux = 1.0 + 0j, 1j * k_gate
for q in kappa[::-1]:
    ch, sh = np.cosh(q * h), np.sinh(q * h)
    psi, flux = (ch * psi - oxide_mass / q * sh * flux,
                 -q / oxide_mass * sh * psi + ch * flux)
incident = (psi + flux * mass / (1j * k_well)) / 2
transmission = k_gate / (k_well / mass) / abs(incident)**2
wkb = np.exp(-2 * np.sum(kappa) * h)
assert 1 / 20 < transmission / wkb < 20    # WKB omits the prefactor
attempt = (np.pi * const.hbar
           / (2 * mass * const.m_e * (width * 1e-9)**2))
escape = attempt * transmission
signal = 2 * np.pi * 1e6
field = COUL * density / k_ox * 10         # MV/cm
assert field < breakdown and escape < signal

# Silicon (100) lower ladder at the same density
c_q_si = quantum_capacitance(2, 0.19)
fermi_si = density * UNIT / c_q_si
factor_si = 1 - np.exp(-fermi_si / kT)


def show(label, value, unit="", form=".3f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Channel mass", mass, "electron masses")
show("Valley degeneracy", valleys, "", "d")
show("Temperature", temp, "K", ".0f")
show("Sheet density", density * 1e14, "cm^-2", ".2e")
show("Oxide thickness", t_ox, "nm", ".1f")
show("Oxide relative permittivity", k_ox, "", ".1f")
show("Channel relative permittivity", k_s, "", ".1f")
show("Well width", width, "nm", ".1f")
show("Density of states", dos * 1e14, "eV^-1 cm^-2", ".3e")
show("Quantum capacitance C_Q", c_q, "uF/cm2")
show("C_Q as SiO2 (permittivity 3.9) thickness",
     3.9 * UNIT / (COUL * c_q), "nm")
show("Oxide capacitance C_ox", c_ox, "uF/cm2")
show("Ideal series capacitance", c_ideal, "uF/cm2")
show("Ideal series / C_ox", c_ideal / c_ox)
show("Gate-step share raising Fermi level", c_ideal / c_q)
show("Same share from energy minimisation", share_min)
show("Series C from energy minimisation", c_min, "uF/cm2")
show("Fermi energy n/D", fermi, "eV", ".4f")
show("Thermal energy kT", kT, "eV", ".4f")
show("Thermal factor on C_Q", thermal_factor, "", ".4f")
show("Upper-subband share at 300 K", upper_share, "", ".1e")
show("Effective depth / well width", depth_ratio, "", ".4f")
show("Effective depth", depth, "nm")
show("Thickness capacitance", c_depth, "uF/cm2")
show("Series C, rigid thick layer, 300 K", c_rigid, "uF/cm2")
show("Series C, self-consistent, 300 K", c_full, "uF/cm2")
show("Nonparabolicity", alpha, "1/eV", ".1f")
show("Confinement energy, parabolic", confinement, "eV")
show("Nonparabolic factor on C_Q", np_factor)
show("C_Q with nonparabolicity", c_q_np, "uF/cm2")
show("Series C, nonparabolic and thick, T=0", c_np_depth, "uF/cm2")
show("C_Q with 2D exchange", c_q_x, "uF/cm2")
show("Exchange change of C_Q", 100 * (c_q_x / c_q - 1), "%", ".1f")
show("Trap density", trap_density * 1e14, "eV^-1 cm^-2", ".1e")
show("Trap capacitance", c_trap, "uF/cm2")
show("Ideal series C with traps", c_with_traps, "uF/cm2")
show("Oxide field", field, "MV/cm")
show("Rough breakdown field", breakdown, "MV/cm", ".1f")
show("Oxide barrier from band edge", barrier_height, "eV", ".1f")
show("Oxide tunnelling mass", oxide_mass, "electron masses", ".1f")
show("Gate electron kinetic energy", gate_kinetic, "eV", ".1f")
show("Tunnelling transmission", transmission, "", ".1e")
show("Tunnelling escape rate", escape, "1/s", ".1e")
show("Angular frequency at 1 MHz", signal, "1/s", ".1e")
show("Silicon (100) mass, two valleys", 0.19, "electron masses", ".2f")
show("Silicon C_Q", c_q_si, "uF/cm2", ".2f")
show("Silicon Fermi energy n/D", fermi_si, "eV", ".4f")
show("Silicon thermal factor at 300 K", factor_si)
print("verified")
```

Running it gives:

```
Channel mass: 0.040 electron masses
Valley degeneracy: 1
Temperature: 300 K
Sheet density: 2.00e+12 cm^-2
Oxide thickness: 4.0 nm
Oxide relative permittivity: 20.0
Channel relative permittivity: 13.9
Well width: 8.0 nm
Density of states: 1.671e+13 eV^-1 cm^-2
Quantum capacitance C_Q: 2.677 uF/cm2
C_Q as SiO2 (permittivity 3.9) thickness: 1.290 nm
Oxide capacitance C_ox: 4.427 uF/cm2
Ideal series capacitance: 1.668 uF/cm2
Ideal series / C_ox: 0.377
Gate-step share raising Fermi level: 0.623
Same share from energy minimisation: 0.623
Series C from energy minimisation: 1.668 uF/cm2
Fermi energy n/D: 0.1197 eV
Thermal energy kT: 0.0259 eV
Thermal factor on C_Q: 0.9902
Upper-subband share at 300 K: 1.1e-06
Effective depth / well width: 0.3967
Effective depth: 3.173 nm
Thickness capacitance: 3.878 uF/cm2
Series C, rigid thick layer, 300 K: 1.162 uF/cm2
Series C, self-consistent, 300 K: 1.182 uF/cm2
Nonparabolicity: 1.2 1/eV
Confinement energy, parabolic: 0.147 eV
Nonparabolic factor on C_Q: 1.510
C_Q with nonparabolicity: 4.042 uF/cm2
Series C, nonparabolic and thick, T=0: 1.368 uF/cm2
C_Q with 2D exchange: 2.967 uF/cm2
Exchange change of C_Q: 10.8 %
Trap density: 1.0e+12 eV^-1 cm^-2
Trap capacitance: 0.160 uF/cm2
Ideal series C with traps: 1.729 uF/cm2
Oxide field: 0.181 MV/cm
Rough breakdown field: 4.0 MV/cm
Oxide barrier from band edge: 2.2 eV
Oxide tunnelling mass: 0.2 electron masses
Gate electron kinetic energy: 5.0 eV
Tunnelling transmission: 6.4e-11
Tunnelling escape rate: 4.6e+03 1/s
Angular frequency at 1 MHz: 6.3e+06 1/s
Silicon (100) mass, two valleys: 0.19 electron masses
Silicon C_Q: 25.43 uF/cm2
Silicon Fermi energy n/D: 0.0126 eV
Silicon thermal factor at 300 K: 0.386
verified
```
